# Temperature-independent longitudinal coupling in an ideal second-order ferroelectric, part 1

(Sections cited here and not found follow in the second part.)

## First half: the ideal crystal

### A dimensional argument

A ferroelectric bar is poled along its length. Field $E$, polarization $P$, tensile stress $\sigma$ and strain $x$ all refer to that axis, and the sides of the bar are free. Close below a second-order transition at $T_0$, four constants describe the bar in the simplest mean-field theory:

- $A=a(T_0-T)$, the strength of the instability that creates the polarization;
- $b$, the quartic coefficient that limits the polarization;
- $s$, the elastic compliance at fixed polarization;
- $Q$, the electrostrictive coefficient, which gives a strain $QP^2$.

They enter energy densities of the forms $AP^2$, $bP^4$, $s\sigma^2$ and $Q\sigma P^2$. Temperature enters through $A$ alone.

Let energy density, polarization and strain have independent units $u$, $p$ and $X$. Strain is a pure number, but it may still be rescaled if stress is rescaled inversely, so that stress times strain remains an energy density. Stress then has the unit $u/X$, and

$$[A]=\frac{u}{p^2},\qquad [b]=\frac{u}{p^4},\qquad [s]=\frac{X^2}{u},\qquad [Q]=\frac{X}{p^2}.$$

The coupling factor $k$ will be defined by an energy ratio, $k^2$, which no such rescaling can change. It can therefore depend only on products $A^ib^js^mQ^n$ in which all three units cancel:

$$i+j-m=0,\qquad -2i-4j-2n=0,\qquad 2m+n=0.$$

The last equation gives $n=-2m$. The second becomes $i+2j=2m$. Subtracting the first, $i+j=m$, leaves $j=m$, and hence $i=0$. The quantity $A$ has dropped out, and

$$k^2=f\!\left(\frac{bs}{Q^2}\right)\qquad (T<T_0).$$

The four constants offer no dimensionless number that contains the distance from the transition. This fixes the form of the answer on the ferroelectric side. The function $f$ remains to be found, and the sign of $A$ still matters, because for $A<0$ there is no spontaneous polarization.

The argument also shows where the result is vulnerable. A further constant can combine with $A$ into a new dimensionless number and bring temperature back. A sextic coefficient $c$, with unit $u/p^6$, does so through $Ac/b^2$. A bias field, with unit $u/p$, does so through $E^2b/A^3$. Both return in the second half.

### Energy and sign conventions

Gaussian units are used in the algebra. The reversible work per volume done on the polarization and on the strain is $E\,dP+\sigma\,dx$. Subtracting $\sigma x$ from the free energy makes stress the independent variable, so the resulting energy density $G(P,\sigma,T)$ obeys

$$dG=E\,dP-x\,d\sigma-S\,dT ,$$

where $S$ is the entropy per volume. The model is

$$G=-\tfrac12AP^2+\tfrac14bP^4-\tfrac12s\sigma^2-Q\sigma P^2,\qquad a,b,s>0,\quad Q\neq0 .$$

Terms that depend on temperature alone are omitted, since they affect neither $E$ nor $x$ at fixed temperature. The assumptions are these:

- The crystal is a single domain and its polarization is uniform.
- All stresses other than $\sigma$ vanish. The lateral strains adjust freely and do no work.
- By symmetry, an axial field or stress induces no transverse polarization.
- The constants $a$, $b$, $s$ and $Q$ do not depend on temperature.
- Signals are small and isothermal, and there is no bias field or static stress.

Differentiation gives the two equations of state:

$$E=\frac{\partial G}{\partial P}=-AP+bP^3-2Q\sigma P,\qquad x=-\frac{\partial G}{\partial\sigma}=s\sigma+QP^2 .$$

### Stage one: the dielectric without strain

Set $Q=0$ first. With no field, the first equation reads $P(-A+bP^2)=0$. At given field the equilibrium state minimizes $G-EP$, so a stable state needs a positive second derivative

$$\frac{\partial^2G}{\partial P^2}=-A+3bP^2 .$$

For $A>0$ the root $P=0$ gives $-A$ and is unstable. The other root gives

$$P_0^2=\frac Ab,\qquad -A+3bP_0^2=2bP_0^2=2A>0 ,$$

and is stable. I take $P_0>0$. The susceptibility is the inverse of this stiffness:

$$\chi=\frac{\partial P}{\partial E}=\frac{1}{2bP_0^2}=\frac1{2A}.$$

The displacement is $D=E+4\pi P$ when $P$ is the whole polarization. Near the transition $4\pi\chi$ is very large, and the ideal case keeps only $D=4\pi P$. The permittivity is then

$$\varepsilon=4\pi\chi=\frac{2\pi}{a(T_0-T)} ,$$

which diverges as the inverse first power of $T_0-T$. Since $Q=0$, field and strain do not communicate, and $k$ must vanish. This limit will test the final formula.

### Stage two: letting the crystal strain

Restore $Q$. At $\sigma=0$ the term $-2Q\sigma P$ vanishes, so $P_0$ and the constant-stress susceptibility are unchanged. Now change field and stress slightly around the spontaneous state. The differential of the first equation of state is

$$dE=(-A+3bP_0^2)\,dP-2QP_0\,d\sigma=\frac{dP}{\chi}-2QP_0\,d\sigma ,$$

so that

$$dP=\chi\,dE+2QP_0\chi\,d\sigma .$$

The second equation of state gives $dx=s\,d\sigma+2QP_0\,dP$. Inserting $dP$,

$$dx=2QP_0\chi\,dE+\left(s+4Q^2P_0^2\chi\right)d\sigma .$$

The coefficient of $dE$ is the piezoelectric coefficient,

$$d=\left(\frac{\partial x}{\partial E}\right)_\sigma=2QP_0\chi=\frac{2QP_0}{2bP_0^2}=\frac{Q}{bP_0}=\frac{Q}{\sqrt{ab\,(T_0-T)}} .$$

The same combination multiplies $d\sigma$ in $dP$. The direct effect, polarization produced by stress, is therefore equal to the converse effect, strain produced by field. With $D=4\pi P$ this reads $(\partial D/\partial\sigma)_E=4\pi d$.

The coefficient of $d\sigma$ is the compliance at constant field, with short-circuited electrodes:

$$s^E=s+4Q^2P_0^2\chi=s+\frac{4Q^2P_0^2}{2bP_0^2}=s+\frac{2Q^2}{b} .$$

So $d$ diverges as $(T_0-T)^{-1/2}$, while $s^E$ does not depend on temperature. The reason can be read from the factors. Strain couples linearly to small changes of polarization through $2QP_0$, which is the slope of $QP^2$ at the spontaneous polarization. This slope vanishes as $\sqrt A$. A stress must use it twice to produce extra strain: once to change the polarization, and once to turn that change back into strain. Its square is proportional to $A$ and cancels the factor $1/A$ in the susceptibility.

Above $T_0$, at zero field, $P=0$ and the linear coupling is absent. There $d=0$ and $s^E=s$. The compliance thus rises by the finite step $2Q^2/b$ on cooling through $T_0$.

### The coupling factor

The longitudinal coupling factor is defined by

$$k^2=\frac{4\pi d^2}{\varepsilon s^E},$$

with $\varepsilon$ at constant stress. In the ideal case $\varepsilon=4\pi\chi$, and the factors $4\pi$ cancel:

$$k^2=\frac{d^2}{\chi s^E}=\frac{4Q^2P_0^2\chi^2}{\chi s^E}=\frac{4Q^2P_0^2\chi}{s^E}=\frac{2Q^2/b}{s+2Q^2/b} .$$

Multiplying numerator and denominator by $b$,

$$\boxed{\,k^2=\frac{2Q^2}{bs+2Q^2}\qquad(T<T_0)\,}$$

This is the function of $bs/Q^2$ required by the dimensional argument, namely $f(y)=2/(y+2)$. The divergences do not compete in the ratio. The square of $d$ grows as $1/(T_0-T)$, exactly as $\varepsilon$ does, and $s^E$ is constant.

Several limits can be read off.

- For $Q\to0$ at fixed $b$ and $s$, $k\to0$, as stage one requires.
- For $b\to\infty$ at fixed $Q$ and $s$, $k\to0$. The susceptibility $1/(2A)$ does not change, but $P_0=\sqrt{A/b}$ vanishes, and with it the linear coupling $2QP_0$.
- For $b\to0$ at fixed $Q$ and $s$, $k\to1$. A sextic term is then needed to keep the polarization finite, and the formula has to be replaced.
- For $s\to0$ at fixed $Q$ and $b$, $k\to1$. All remaining deformation then goes through the polarization.

The last limit depends on what is held fixed. Another way to state the electrostriction is by the stress that a unit of $P^2$ produces in a clamped bar, whose size is $q=Q/s$. What a very stiff lattice does at fixed $q$ is easiest to see after the clamped crystal has been treated.

### Stage three: what the number means

Consider a cycle with a small stress $\sigma$.

1. Load the bar with its electrodes short-circuited. Then $E=0$, the strain changes by $s^E\sigma$, and the work put in is $\tfrac12s^E\sigma^2$.
2. Open the circuit, which fixes $D$, and remove the stress.
3. Discharge the electrodes through an external load at zero stress.

For the second step the compliance at constant $D$ is needed. From $dD=\varepsilon\,dE+4\pi d\,d\sigma=0$ follows $dE=-(4\pi d/\varepsilon)\,d\sigma$, and therefore

$$dx=d\,dE+s^E\,d\sigma=\left(s^E-\frac{4\pi d^2}{\varepsilon}\right)d\sigma ,\qquad s^D=s^E(1-k^2).$$

The bar returns $\tfrac12s^D\sigma^2$ as mechanical work. The difference, $\tfrac12(s^E-s^D)\sigma^2$, is a fraction $k^2$ of the input.

It must reappear in the third step. After unloading, the electrodes still carry the displacement change $4\pi d\sigma$ produced in the first step. A linear dielectric with this displacement stores

$$\frac{(4\pi d\sigma)^2}{8\pi\varepsilon}=\frac{2\pi d^2\sigma^2}{\varepsilon}=\tfrac12k^2s^E\sigma^2 ,$$

which is the missing energy. Thus $k^2$ is the fraction of mechanical work converted into electrical work in this cycle.

In the ideal case, fixing $D$ fixes $P$, so $s^D=s$. The cycle then compares two compliances that are both independent of temperature. Near $T_0$ a given stress moves more charge, but it does so at a lower voltage, and the energy is unchanged.

### Stage four: the clamped crystal

The same number appears in a purely dielectric comparison. Hold the strain at its spontaneous value $x_0=QP_0^2$. The second equation of state then fixes the stress as $\sigma=Q(P_0^2-P^2)/s$, and the first becomes

$$E=-AP+bP^3-\frac{2Q^2}{s}\left(P_0^2-P^2\right)P .$$

Differentiate at $P=P_0$. In the last term only the derivative of the bracket survives, because the bracket itself is zero there:

$$\frac1{\chi^x}=2bP_0^2+\frac{4Q^2P_0^2}{s}=2b_xP_0^2,\qquad b_x=b+\frac{2Q^2}{s} .$$

The superscript $x$ denotes constant strain. Clamping leaves $P_0$ alone but raises the quartic coefficient from $b$ to $b_x$. Consequently

$$\frac{\chi^x}{\chi}=\frac b{b_x}=\frac{bs}{bs+2Q^2}=1-k^2 .$$

Both susceptibilities diverge at $T_0$ with the same power, and their ratio stays constant. In this form $k^2=1-b/b_x$ is the fraction of the clamped crystal's quartic coefficient that disappears when the bar is free to strain.

Written with $q=Q/s$, the clamped coefficient is $b_x=b+2q^2s$ and the coupling is $k^2=2q^2s/b_x$. For $s\to0$ at fixed $q$ and $b_x$ this tends to zero. A very stiff lattice with a fixed electrostrictive stress hardly strains, so it couples weakly.

## Second half: numbers and generalizations

### Symbols and results carried over

The bar has axial polarization $P$, field $E$, tensile stress $\sigma$ and strain $x$. Its constants are $A=a(T_0-T)$, the quartic coefficient $b$, the compliance $s$ at fixed $P$, and the electrostrictive coefficient $Q$. The equations of state are

$$E=-AP+bP^3-2Q\sigma P,\qquad x=s\sigma+QP^2 .$$

Below $T_0$, without bias, $P_0^2=A/b$, $\chi=1/(2A)$, $d=2QP_0\chi$ and $s^E=s+2Q^2/b$. With $D=4\pi P$ the permittivity is $\varepsilon=4\pi\chi$, and $k^2=2Q^2/(bs+2Q^2)$.

One intermediate form will be used repeatedly. Whenever the small-signal equations are $dP=\chi(dE+2QP\,d\sigma)$ and $dx=s\,d\sigma+2QP\,dP$, the steps of the first half give

$$k^2=\frac{4Q^2P^2\chi}{s+4Q^2P^2\chi}=\frac{4Q^2P^2}{s/\chi+4Q^2P^2}.\qquad(\ast)$$

Each generalization below then changes $P$, $1/\chi$ or both.

### A worked example

The example takes rough parameters on the scale of BaTiO$_3$, with one deliberate change: $b$ is positive. Real BaTiO$_3$ has a first-order transition, so the example is an ideal relative of it and no prediction for it. In SI units,

$$T_0=390\ \text{K},\quad a=6.7\times10^5\ \text{V m/(C K)},\quad b=2.0\times10^9\ \text{V m}^5/\text{C}^3,$$

$$Q=0.11\ \text{m}^4/\text{C}^2,\quad s=9.0\ \text{TPa}^{-1} .$$

The equations of state keep their form in SI. The definition of the coupling factor becomes $k^2=d^2/(\varepsilon_0\varepsilon s^E)$, with $\varepsilon$ the relative permittivity and $\varepsilon_0\varepsilon=\chi$ in the ideal case. The result is the same function of $bs/Q^2$:

$$k^2=\frac{2(0.11)^2}{(2.0\times10^9)(9.0\times10^{-12})+2(0.11)^2}=\frac{0.0242}{0.0180+0.0242}=0.573,\qquad k=0.757 .$$

At 50 K below $T_0$, $A=3.35\times10^7$ V m/C. Hence $P_0=\sqrt{A/b}=0.129$ C/m$^2$, or 12.9 $\mu$C/cm$^2$, and $d=Q/(bP_0)=4.25\times10^{-10}$ m/V, or 425 pC/N. The compliance is $s^E=9.0+12.1=21.1$ TPa$^{-1}$. Over temperature the ideal model gives:

| $T_0-T$ (K) | $P_0$ ($\mu$C/cm$^2$) | $\varepsilon$ | $d$ (pC/N) | $k$ |
|---|---|---|---|---|
| 1 | 1.8 | 84 300 | 3005 | 0.757 |
| 10 | 5.8 | 8430 | 950 | 0.757 |
| 50 | 12.9 | 1690 | 425 | 0.757 |
| 90 | 17.4 | 936 | 317 | 0.757 |

From 90 K to 1 K below the transition, $\varepsilon$ grows ninety-fold and $d$ more than nine-fold, while $k$ stays put. These responses were computed by solving the nonlinear equations of state at slightly changed field and stress. At each tabulated temperature they agree with the closed formulas to one part in a million. Between 1 K and 0.1 K below $T_0$, the computed logarithmic slopes against $T_0-T$ are $-1.0000$ for $\varepsilon$ and $-0.5000$ for $d$.

For a stress of 1 MPa at 50 K below $T_0$, the loading work is 10.55 J/m$^3$. The open-circuit unloading returns 4.50 J/m$^3$ and 6.05 J/m$^3$ is converted, a fraction 0.573. The computed ratio of clamped to free permittivity is 0.4265, which is $1-k^2$.

In the ideal mean-field model, the coupling factor below $T_0$ does not depend on temperature, although the permittivity and the piezoelectric coefficient both diverge at the transition. It remains to see how background permittivity, static stress, a bias field, a sextic term and adiabatic signals affect this result, how close to $T_0$ the theory can be used, and how a first-order transition and real BaTiO$_3$ compare.
